# Acoustic-phonon mobility of electrons in a 5 nm quantum well: verification in Python

```python
# Result under test: acoustic-phonon mobility in one infinite-well subband,
# mu = 2 e hbar^3 c_l W / (3 m^2 D^2 k_B T).
# W: well width, m: in-plane mass, D: deformation potential,
# c_l: longitudinal elastic constant, T: temperature.
# SI units are used internally; some printed values have engineering units.
import numpy as np
from scipy.constants import e, hbar, k, m_e, pi
from scipy.linalg import eigh_tridiagonal

W = 5e-9
m = 0.19 * m_e
heavy = 0.916 * m_e
D = 12 * e
c_l = 189e9
T = 300.0
kT = k * T
density = 2330.0
sound = np.sqrt(c_l / density)

overlap_formula = 3 / (2 * W)
rate = m * D**2 * kT * overlap_formula / (hbar**3 * c_l)
tau = 1 / rate
mu = 2 * e * hbar**3 * c_l * W / (3 * m**2 * D**2 * kT)
assert abs(mu * 1e4 - 2600) < 50

# Density overlap integrals from the infinite-well wavefunctions.
z = np.linspace(0, W, 2001)
dz = z[1] - z[0]
probability = [2 / W * np.sin(n * pi * z / W)**2 for n in range(1, 6)]
overlap = np.array([[np.sum(a * b) * dz for b in probability]
                    for a in probability])
assert abs(overlap[0, 0] / overlap_formula - 1) < 1e-8
assert abs(overlap[0, 1] * W - 1) < 1e-8


def well_overlap(barrier):
    """Integral of psi^4 for a finite well, by finite differences."""
    points = 3000
    length = W + 4e-9
    step = length / (points + 1)
    x = (np.arange(points) + 1) * step - length / 2
    potential = np.where(np.abs(x) < W / 2, 0.0, barrier)
    hop = hbar**2 / (2 * heavy * step**2)
    _, vector = eigh_tridiagonal(
        2 * hop + potential, -hop * np.ones(points - 1),
        select="i", select_range=(0, 0))
    return np.sum(vector[:, 0]**4) / step


assert abs(well_overlap(1e5 * e) / overlap_formula - 1) < 3e-3
finite_overlap = well_overlap(3 * e)


def direct_loss_rate(energy, velocity):
    """Golden-rule momentum loss with inelastic phonons and Bose factors."""
    nq, nangle = 240, 120
    dq = 6 * pi / W / nq
    qz = (np.arange(nq) + 0.5) * dq
    dangle = 2 * pi / nangle
    angle = (np.arange(nangle) + 0.5) * dangle
    form = np.exp(1j * np.outer(qz, z)) @ probability[0] * dz
    form2 = np.abs(form[:, None])**2
    cosine = np.cos(angle)[None, :]
    initial = np.sqrt(2 * m * energy) / hbar
    rho = c_l / velocity**2
    total = 0.0
    for sign in (1, -1):  # absorption, emission
        final = initial * np.ones((nq, nangle))
        for _ in range(60):
            q = np.sqrt(initial**2 + final**2
                        - 2 * initial * final * cosine + qz[:, None]**2)
            final_energy = energy + sign * hbar * velocity * q
            assert np.min(final_energy) > 0
            final = np.sqrt(2 * m * final_energy) / hbar
        q = np.sqrt(initial**2 + final**2
                    - 2 * initial * final * cosine + qz[:, None]**2)
        occupation = 1 / np.expm1(hbar * velocity * q / kT)
        if sign == -1:
            occupation = occupation + 1
        coupling = D**2 * hbar * q * occupation / (2 * rho * velocity)
        jacobian = np.abs(hbar**2 * final / m - sign * hbar * velocity
                          * (final - initial * cosine) / q)
        integrand = (coupling * form2 * final / jacobian
                     * (1 - final * cosine / initial))
        total += (2 * pi / hbar * np.sum(integrand)
                  * dangle * 2 * dq / (2 * pi)**3)
    return total


slow_ratio = direct_loss_rate(kT, sound / 100) / rate
real_ratio = direct_loss_rate(kT, sound) / rate
assert abs(slow_ratio - 1) < 1e-3
# At energy k_B T the physical sound speed gives a small inelastic
# correction; it is larger for much slower electrons.
assert abs(real_ratio - 1) < 0.05

# Fermi statistics leave mobility unchanged when tau is constant.
x = (np.arange(60000) + 0.5) * 60 / 60000
for chemical in (-4.0, 0.0, 4.0):
    fermi = 1 / (np.exp(x - chemical) + 1)
    average = np.sum(x * fermi * (1 - fermi)) / np.sum(fermi)
    assert abs(average - 1) < 1e-5

# Silicon-like subbands: ladder 0 has two valleys, ladder 1 has four.
dos_mass = [m, np.sqrt(m * heavy)]
conduction_mass = [m, 2 / (1 / m + 1 / heavy)]
valleys = [2, 4]


def level(ladder, n):
    mass = heavy if ladder == 0 else m
    return (hbar * pi * n / W)**2 / (2 * mass)


all_bands = [(0, n, level(0, n)) for n in range(1, 6)]
all_bands += [(1, n, level(1, n)) for n in range(1, 3)]
count = 40000
dE = e / count
energy = (np.arange(count) + 0.5) * dE
boltzmann = np.exp(-energy / kT)
g_energy, g_coupling = 0.060 * e, 1e11 * e
f_energy, f_coupling = 0.050 * e, 3e10 * e
f_targets = np.array([[0, 4], [2, 2]])


def transition(start, end, intervalley):
    """Scattering rate from one subband into another, versus energy."""
    a, n, bottom = start
    b, p, final_bottom = end
    strength = np.zeros(count)
    if a == b:
        strength += D**2 * kT / c_l * (energy > final_bottom)
    if intervalley:
        channels = [(g_energy, g_coupling, int(a == b)),
                    (f_energy, f_coupling, f_targets[a, b])]
        for phonon, coupling, targets in channels:
            occupation = 1 / np.expm1(phonon / kT)
            allowed = (occupation * (energy + phonon > final_bottom)
                       + (occupation + 1)
                       * (energy - phonon > final_bottom))
            strength += (targets * hbar**2 * coupling**2
                         / (2 * density * phonon) * allowed)
    state_density = dos_mass[b] / (2 * pi * hbar**2)
    return (2 * pi / hbar * strength * state_density
            * overlap[n - 1, p - 1] * (energy > bottom))


def band_mobility(bands, intervalley=False):
    current = population = 0.0
    for start in bands:
        a, _, bottom = start
        active = energy > bottom
        total_rate = sum(transition(start, end, intervalley)
                         for end in bands)
        weight = valleys[a] * dos_mass[a]
        current += (weight / conduction_mass[a] * np.sum(
            (energy[active] - bottom) * boltzmann[active]
            / total_rate[active]) * dE)
        population += weight * np.sum(boltzmann[active]) * dE
    return e * current / (kT * population)


# Equilibrium forward and reverse flows must agree for every pair.
flow = np.array([[valleys[a[0]] * dos_mass[a[0]]
                  * np.sum(boltzmann * transition(a, b, True))
                  for b in all_bands] for a in all_bands])
assert np.max(np.abs(flow - flow.T) / (flow + flow.T)) < 3e-3

mu_single = band_mobility(all_bands[:1])
mu_ladder = band_mobility(all_bands[:5])
mu_valleys = band_mobility(all_bands)
mu_phonons = band_mobility(all_bands, True)
assert abs(mu_single / mu - 1) < 2e-3
assert mu_phonons < mu_valleys < mu_ladder < mu_single

weights = np.array([valleys[a] * dos_mass[a] * np.exp(-bottom / kT)
                    for a, _, bottom in all_bands])
fractions = weights / weights.sum()
thermal_k = np.sqrt(2 * m * kT) / hbar
typical_q = np.sqrt((2 * thermal_k)**2 + (2 * pi / W)**2)
density_scale = 2 * m * kT / (pi * hbar**2)

print(f"Well width: {W*1e9:.1f} nm")
print(f"In-plane mass: {m/m_e:.3f} m0")
print(f"Deformation potential: {D/e:.1f} eV")
print(f"Elastic constant: {c_l/1e9:.1f} GPa")
print(f"Temperature: {T:.1f} K")
print(f"Thermal energy: {kT/e*1e3:.2f} meV")
print(f"Mass in SI: {m:.4e} kg")
print(f"Deformation potential in SI: {D:.4e} J")
print(f"Thermal energy in SI: {kT:.4e} J")
print(f"Elementary charge: {e:.5e} C")
print(f"Reduced Planck constant: {hbar:.5e} J s")
print(f"Overlap integral: {overlap[0,0]*1e-9:.4f} 1/nm")
print(f"Acoustic scattering rate: {rate:.4e} 1/s")
print(f"Relaxation time: {tau*1e12:.4f} ps")
print(f"Acoustic mobility: {mu:.5f} m2/Vs")
print(f"Acoustic mobility: {mu*1e4:.1f} cm2/Vs")
print(f"Direct/formula rate, slow sound: {slow_ratio:.5f}")
print(f"Direct/formula rate, actual sound: {real_ratio:.5f}")
print(f"Rough mass density: {density:.0f} kg/m3")
print(f"Sound speed: {sound:.0f} m/s")
print(f"Upper typical phonon energy: {hbar*sound*typical_q/e*1e3:.2f} meV")
print(f"Rough heavy mass: {heavy/m_e:.3f} m0")
print(f"Lowest confinement energy: {level(0,1)/e*1e3:.2f} meV")
print(f"Second-subband spacing: {(level(0,2)-level(0,1))/e*1e3:.2f} meV")
print(f"Fourfold-valley spacing: {(level(1,1)-level(0,1))/e*1e3:.2f} meV")
print(f"Population of lowest subband: {fractions[0]*100:.1f} percent")
print(f"Population of second subband: {fractions[1]*100:.1f} percent")
print(f"Population of fourfold valleys: {fractions[5:].sum()*100:.1f} percent")
print(f"Acoustic, twofold ladder: {mu_ladder*1e4:.0f} cm2/Vs")
print(f"Acoustic, both ladders: {mu_valleys*1e4:.0f} cm2/Vs")
print(f"Rough g-phonon energy: {g_energy/e*1e3:.1f} meV")
print(f"Rough g-phonon coupling: {g_coupling/e/100:.2e} eV/cm")
print(f"Rough f-phonon energy: {f_energy/e*1e3:.1f} meV")
print(f"Rough f-phonon coupling: {f_coupling/e/100:.2e} eV/cm")
print(f"With intervalley phonons: {mu_phonons*1e4:.0f} cm2/Vs")
print(f"Finite/infinite overlap, 3 eV barrier: "
      f"{finite_overlap/overlap_formula:.4f}")
print(f"Degeneracy density scale: {density_scale/1e4:.2e} 1/cm2")
print(f"Single-subband mobility for D=9 eV: "
      f"{mu*(D/(9*e))**2*1e4:.0f} cm2/Vs")
print("verified")
```

It prints:

```
Well width: 5.0 nm
In-plane mass: 0.190 m0
Deformation potential: 12.0 eV
Elastic constant: 189.0 GPa
Temperature: 300.0 K
Thermal energy: 25.85 meV
Mass in SI: 1.7308e-31 kg
Deformation potential in SI: 1.9226e-18 J
Thermal energy in SI: 4.1419e-21 J
Elementary charge: 1.60218e-19 C
Reduced Planck constant: 1.05457e-34 J s
Overlap integral: 0.3000 1/nm
Acoustic scattering rate: 3.5864e+12 1/s
Relaxation time: 0.2788 ps
Acoustic mobility: 0.25811 m2/Vs
Acoustic mobility: 2581.1 cm2/Vs
Direct/formula rate, slow sound: 0.99994
Direct/formula rate, actual sound: 0.99716
Rough mass density: 2330 kg/m3
Sound speed: 9006 m/s
Upper typical phonon energy: 8.58 meV
Rough heavy mass: 0.916 m0
Lowest confinement energy: 16.42 meV
Second-subband spacing: 49.26 meV
Fourfold-valley spacing: 62.74 meV
Population of lowest subband: 64.8 percent
Population of second subband: 9.6 percent
Population of fourfold valleys: 25.1 percent
Acoustic, twofold ladder: 2029 cm2/Vs
Acoustic, both ladders: 1698 cm2/Vs
Rough g-phonon energy: 60.0 meV
Rough g-phonon coupling: 1.00e+09 eV/cm
Rough f-phonon energy: 50.0 meV
Rough f-phonon coupling: 3.00e+08 eV/cm
With intervalley phonons: 1237 cm2/Vs
Finite/infinite overlap, 3 eV barrier: 0.9544
Degeneracy density scale: 4.10e+12 1/cm2
Single-subband mobility for D=9 eV: 4589 cm2/Vs
verified
```
